**Silica loss by steam in laminar flat-plate flow**

The result is $J=Cp_w^2\sqrt{v/P}$, where $J$ is the mean molar loss, $p_w$ the steam pressure, $v$ the gas speed and $P$ the total pressure; $C$ is fixed by temperature, plate length and gas properties. The program asserts that numerical Gibbs minimization gives a wall pressure of Si(OH)$_4$ proportional to $p_w^2$ and independent of $P$ at fixed $p_w$, within its tolerance. It marches the dimensional boundary-layer equations along the plate and asserts that the loss agrees with the similarity solution within 3 %. The two values are $1.781\times10^{-6}$ and $1.776\times10^{-6}$ mol/(m$^2$ s). The marched exponents are 0.5000 for speed and −0.5000 for total pressure, at fixed gas molar mass. A simultaneous change of steam pressure, total pressure and speed gives a loss ratio of 4.948 from both marching and the law. Random flights with the mean free path set inversely proportional to density give a diffusivity ratio of 3.952 and a viscosity ratio of 1.000 for a fourfold density change. The estimates for turbulence, surface reaction, a second hydroxide and changing composition are printed as model sizes, not asserted as tests.

## Numerical check

```python
"""Laminar flat-plate loss of silica by SiO2 + 2 H2O(g) = Si(OH)4(g).
Result under test: mean loss J = C * p_w**2 * sqrt(v/P), where p_w is steam
pressure, P total pressure, v free-stream speed; C is fixed by temperature,
plate length and gas properties. Also J = 2 G(Sc) sqrt(Re) D c_s/L.
Re = Reynolds number, Sc = Schmidt number, D = diffusivity of Si(OH)4,
c_s = its wall concentration, L = plate length, G = wall slope of the
similarity concentration profile. The standard pressure is 1 bar.
"""
import numpy as np
import mpmath as mp
from scipy.constants import R, bar, hour
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.special import gamma

# Rough, round parameters of a combustor-like case
temperature = 1500.0          # K
total_bar, steam_bar = 10.0, 1.0
speed, length = 20.0, 0.05    # m/s, m
enthalpy, entropy = 55e3, -67.0  # J/mol, J/(mol K)
viscosity = 5.5e-5            # Pa s
diff_one_bar = 2.0e-4         # m2/s
mass_dry, mass_steam = 0.029, 0.018      # kg/mol
mass_silica, mass_hydroxide = 0.0601, 0.0961  # kg/mol
silica_density = 2200.0       # kg/m3
steam_fraction = steam_bar / total_bar
mass_gas = (1 - steam_fraction) * mass_dry + steam_fraction * mass_steam


def equilibrium_constant(temp, dh=enthalpy):
    return np.exp(-dh / (R * temp) + entropy / R)


mp.mp.dps = 30


def gibbs_wall_pressure(p_steam, p_total):
    """Si(OH)4 pressure in bar from the stationary point of total G/RT."""
    steam, carrier = mp.mpf(p_steam), mp.mpf(p_total) - mp.mpf(p_steam)
    reaction_g = mp.mpf((enthalpy - temperature * entropy) / (R * temperature))

    def gibbs(extent):
        total = steam + carrier - extent
        left = steam - 2 * extent
        return (left * mp.log(left * p_total / total)
                + carrier * mp.log(carrier * p_total / total)
                + extent * (reaction_g + mp.log(extent * p_total / total)))

    log_extent = mp.findroot(lambda s: mp.diff(gibbs, mp.exp(s)), (-13, -12))
    extent = mp.exp(log_extent)
    return float(extent * p_total / (steam + carrier - extent))


def slope(high, low, factor):
    return np.log(high / low) / np.log(factor)


K = equilibrium_constant(temperature)
p_wall = K * steam_bar**2
assert abs(gibbs_wall_pressure(steam_bar, total_bar) / p_wall - 1) < 1e-4
steam_exponent = slope(gibbs_wall_pressure(2.0, 10.0),
                       gibbs_wall_pressure(0.5, 10.0), 4.0)
assert abs(steam_exponent - 2) < 1e-4
assert abs(gibbs_wall_pressure(1, 40) / gibbs_wall_pressure(1, 2.5) - 1) < 1e-4

# Random flights: tracer spreading and kinetic shear-momentum transport.
# Unit speed and cross-section; mean free path is 1/density.
rng = np.random.default_rng(12)


def random_flight_transport(density, walkers=60000, flights=40):
    direction = rng.normal(size=(3, walkers, flights))
    direction /= np.sqrt(np.sum(direction**2, axis=0))
    times = rng.exponential(1 / density, size=(walkers, flights))
    elapsed = times.sum(axis=1).mean()
    position = np.sum(direction * times, axis=2)
    diffusion = np.mean(position**2) / (2 * elapsed)
    moment = np.sum(direction[0] * direction[2] * times, axis=1)
    shear = density * np.mean(moment**2) / (2 * elapsed)
    return diffusion, shear


diff_thin, shear_thin = random_flight_transport(1.0)
diff_dense, shear_dense = random_flight_transport(4.0)
diff_ratio = diff_thin / diff_dense
shear_ratio = shear_thin / shear_dense
# Five percent covers several standard errors of the random sampling.
assert abs(diff_ratio / 4 - 1) < 0.05
assert abs(shear_ratio - 1) < 0.05

# Similarity solution, including the concentration integral.
unit_start = solve_ivp(lambda s, q: [q[1], q[2], -0.5 * q[0] * q[2]],
                       (0, 15), [0, 0, 1], rtol=1e-10, atol=1e-12)
wall_shear = unit_start.y[1, -1] ** -1.5


def concentration_slope(schmidt):
    def equations(s, q):
        return [q[1], q[2], -0.5 * q[0] * q[2], q[0],
                np.exp(-0.5 * schmidt * q[3])]
    answer = solve_ivp(equations, (0, 15), [0, 0, wall_shear, 0, 0],
                       rtol=1e-9, atol=1e-11)
    assert abs(answer.y[1, -1] - 1) < 1e-6
    return 1 / answer.y[4, -1]


assert abs(concentration_slope(1.0) / wall_shear - 1) < 1e-5
large_sc_factor = (wall_shear / 12) ** (1 / 3) / gamma(4 / 3)
assert abs(concentration_slope(1000.0) / (10 * large_sc_factor) - 1) < 0.01
cube_root_error = max(abs(wall_shear * sc ** (1 / 3)
                          / concentration_slope(sc) - 1)
                      for sc in (0.6, 1.0, 1.5, 3.0))
assert cube_root_error < 0.025


def gas_properties(p_total):
    density = p_total * bar * mass_gas / (R * temperature)
    return density, viscosity / density, diff_one_bar / p_total


def formula_loss(p_steam, p_total, velocity, plate):
    """Mean molar loss in mol/(m2 s), from the similarity result."""
    _, nu, diffusion = gas_properties(p_total)
    reynolds = velocity * plate / nu
    concentration = K * p_steam**2 * bar / (R * temperature)
    return (2 * concentration_slope(nu / diffusion) * np.sqrt(reynolds)
            * diffusion * concentration / plate)


# One physical wall-normal grid serves every marching calculation.
grid_s = np.linspace(0, 1, 301)
y = 0.006 * np.sinh(6 * grid_s) / np.sinh(6)
dy = np.diff(y)
hm, hp = dy[:-1], dy[1:]
second_low, second_high = 2 / (hm * (hm + hp)), 2 / (hp * (hm + hp))
first_low, first_high = -hp / (hm * (hm + hp)), hm / (hp * (hm + hp))
first_mid = (hp - hm) / (hm * hp)


def implicit_step(old, u, w, transport, dx, wall, outer):
    """Implicit downstream step of advection and wall-normal diffusion."""
    matrix = np.zeros((3, len(y)))
    matrix[1, [0, -1]] = 1
    matrix[2, :-2] = w[1:-1] * first_low - transport * second_low
    matrix[1, 1:-1] = (u[1:-1] / dx + w[1:-1] * first_mid
                       + transport * (second_low + second_high))
    matrix[0, 2:] = w[1:-1] * first_high - transport * second_high
    rhs = u * old / dx
    rhs[0], rhs[-1] = wall, outer
    return solve_banded((1, 1), matrix, rhs, check_finite=False)


def marched_loss(p_steam, p_total, velocity, plate, steps=600):
    """Mean molar loss from dimensional boundary-layer equations."""
    _, nu, diffusion = gas_properties(p_total)
    wall_c = gibbs_wall_pressure(p_steam, p_total) * bar / (R * temperature)
    x = plate * np.linspace(0, 1, steps + 1) ** 2
    u = np.full(len(y), velocity)
    u[0] = 0
    w = np.zeros(len(y))
    c = np.zeros(len(y))       # concentration divided by its wall value
    c[0] = 1
    for dx in np.diff(x):
        old_u = u.copy()
        for _ in range(6):
            new_u = implicit_step(old_u, u, w, nu, dx, 0, velocity)
            change = (new_u - old_u) / dx
            w = np.concatenate(([0], -np.cumsum(
                0.5 * dy * (change[1:] + change[:-1]))))
            converged = np.max(np.abs(new_u - u)) < 1e-7 * velocity
            u = new_u
            if converged:
                break
        c = implicit_step(c, u, w, diffusion, dx, 1, 0)
    outflow = np.sum(0.5 * dy * (u[1:] * c[1:] + u[:-1] * c[:-1]))
    return wall_c * outflow / plate


base_args = (steam_bar, total_bar, speed, length)
loss = formula_loss(*base_args)
marched = marched_loss(*base_args)
# First-order streamwise steps and the leading edge limit absolute accuracy.
assert abs(marched / loss - 1) < 0.03
speed_exponent = slope(marched_loss(1, 10, 80, length),
                       marched_loss(1, 10, 5, length), 16)
pressure_exponent = slope(marched_loss(1, 40, speed, length),
                          marched_loss(1, 2.5, speed, length), 16)
length_exponent = slope(marched_loss(1, 10, speed, 4 * length), marched, 4)
assert abs(speed_exponent - 0.5) < 0.02
assert abs(pressure_exponent + 0.5) < 0.02
assert abs(length_exponent + 0.5) < 0.02
combined = marched_loss(2.3, 20, 35, length) / marched
combined_law = 2.3**2 * np.sqrt((35 / speed) / (20 / total_bar))
assert abs(combined / combined_law - 1) < 0.02

# Worked values
density, nu, diffusion = gas_properties(total_bar)
reynolds, schmidt = speed * length / nu, nu / diffusion
G = concentration_slope(schmidt)
transfer = 2 * G * np.sqrt(reynolds) * diffusion / length
wall_concentration = p_wall * bar / (R * temperature)
mass_loss = loss * mass_silica
loss_engineering = mass_loss * hour * 100       # mg/(cm2 h)
recession = mass_loss / silica_density * hour * 1e6  # micrometres/h
layer = 5 * length / np.sqrt(reynolds)

# Sizes of neglected effects
turbulent_ratio = (0.037 * reynolds**0.8 * schmidt ** (1 / 3)
                   / (2 * G * np.sqrt(reynolds)))
transition_length = 5e5 * nu / speed
wall_speed = np.sqrt(R * temperature / (2 * np.pi * mass_hydroxide))
needed_probability = 9 * transfer / wall_speed
hot_ratio = equilibrium_constant(temperature + 50) / K
enthalpy_ratio = equilibrium_constant(temperature, enthalpy - 3000) / K
depletion = 2 * p_wall / steam_bar


def reduced_mass(a, b):
    return a * b / (a + b)


# Equal collision sizes and equal steam/dry-gas viscosities are assumed here.
steam_diff_ratio = np.sqrt(reduced_mass(mass_hydroxide, mass_dry)
                           / reduced_mass(mass_hydroxide, mass_steam))


def composition_loss(x):
    molar_mass = (1 - x) * mass_dry + x * mass_steam
    relative_diff = 1 / ((1 - x) + x / steam_diff_ratio)
    return x**2 * molar_mass ** (1 / 6) * relative_diff ** (2 / 3)


composition_exponent = slope(composition_loss(steam_fraction * 1.01),
                             composition_loss(steam_fraction / 1.01), 1.01**2)
second_share = 0.05


def two_product_loss(p):
    return (1 - second_share) * p**2 + second_share * p


two_product_exponent = slope(two_product_loss(1.001),
                             two_product_loss(1 / 1.001), 1.001**2)
tube_speed, tube_length = 0.04, 0.01
tube_reynolds = tube_speed * tube_length / gas_properties(1.0)[1]

print(f"Temperature: {temperature:.0f} K; plate length: {length*100:.1f} cm")
print(f"Total and steam pressure: {total_bar:.1f}, {steam_bar:.1f} bar")
print(f"Gas speed: {speed:.1f} m/s")
print(f"Rough reaction enthalpy: {enthalpy/1000:.1f} kJ/mol")
print(f"Rough reaction entropy: {entropy:.1f} J/(mol K)")
print(f"Gas viscosity: {viscosity:.2e} Pa s")
print(f"Diffusivity at 1 bar: {diff_one_bar*1e4:.2f} cm2/s")
print(f"Molar mass, dry gas and steam: {mass_dry*1e3:.1f}, "
      f"{mass_steam*1e3:.1f} g/mol")
print(f"Molar mass, mixed gas: {mass_gas*1e3:.2f} g/mol")
print(f"Molar mass, SiO2 and Si(OH)4: {mass_silica*1e3:.1f}, "
      f"{mass_hydroxide*1e3:.1f} g/mol")
print(f"Silica density: {silica_density/1000:.2f} g/cm3")
print(f"Equilibrium constant (1 bar standard): {K:.3e}")
print(f"Wall Si(OH)4 pressure: {p_wall:.3e} bar")
print(f"Wall Si(OH)4 concentration: {wall_concentration:.3e} mol/m3")
print(f"Gas density: {density:.3f} kg/m3")
print(f"Kinematic viscosity: {nu:.3e} m2/s")
print(f"Diffusivity at total pressure: {diffusion:.3e} m2/s")
print(f"Reynolds number: {reynolds:.0f}; Schmidt number: {schmidt:.3f}")
print(f"Similarity wall shear f''(0): {wall_shear:.5f}")
print(f"Concentration slope G(Sc): {G:.5f}")
print(f"Coefficient 2G/Sc^(1/3): {2*G/schmidt**(1/3):.4f}")
print(f"Large-Sc limit of G/Sc^(1/3): {large_sc_factor:.4f}")
print(f"Largest cube-root error at tested Sc 0.6-3: {100*cube_root_error:.2f} %")
print(f"Mean transfer speed: {transfer:.4f} m/s")
print(f"Mean molar loss, similarity: {loss:.3e} mol/(m2 s)")
print(f"Mean molar loss, marching: {marched:.3e} mol/(m2 s)")
print(f"Silica loss: {loss_engineering:.4f} mg/(cm2 h)")
print(f"Silica recession: {recession:.3f} um/h")
print(f"Flow layer thickness at plate end: {layer*1000:.2f} mm")
print(f"Gibbs steam exponent: {steam_exponent:.5f}")
print(f"Marched speed exponent, 5 to 80 m/s: {speed_exponent:.4f}")
print(f"Marched pressure exponent, 2.5 to 40 bar: {pressure_exponent:.4f}")
print(f"Marched length exponent, 5 to 20 cm: {length_exponent:.4f}")
print("Combined change: steam 2.3 bar, total 20 bar, speed 35 m/s")
print(f"Combined loss ratio, marching and law: {combined:.3f}, {combined_law:.3f}")
print(f"Random-walk D ratio for fourfold density: {diff_ratio:.3f}")
print(f"Random-walk viscosity ratio, same change: {shear_ratio:.3f}")
print(f"Turbulent/laminar loss, extrapolated to low Re: {turbulent_ratio:.2f}")
print(f"Length to Re = 500000: {transition_length*100:.1f} cm")
print(f"Wall reaction probability for 10 % loss cut: {needed_probability:.2e}")
print(f"Loss factor from K for wall 50 K hotter: {hot_ratio:.3f}")
print(f"Loss factor for enthalpy 3 kJ/mol lower: {enthalpy_ratio:.3f}")
print(f"Upper estimate of wall steam depletion: {depletion:.2e} (fraction)")
print(f"Steam/dry-gas diffusivity ratio, estimate: {steam_diff_ratio:.3f}")
print(f"Steam exponent with changing composition: {composition_exponent:.3f}")
print(f"Assumed SiO(OH)2 share: {100*second_share:.1f} %")
print(f"Steam exponent with that share: {two_product_exponent:.3f}")
print(f"Slow tube: 1 bar, {tube_speed:.2f} m/s, {tube_length*100:.1f} cm")
print(f"Slow-tube Reynolds number: {tube_reynolds:.2f}")
print("PASS")
```

It prints:

```
Temperature: 1500 K; plate length: 5.0 cm
Total and steam pressure: 10.0, 1.0 bar
Gas speed: 20.0 m/s
Rough reaction enthalpy: 55.0 kJ/mol
Rough reaction entropy: -67.0 J/(mol K)
Gas viscosity: 5.50e-05 Pa s
Diffusivity at 1 bar: 2.00 cm2/s
Molar mass, dry gas and steam: 29.0, 18.0 g/mol
Molar mass, mixed gas: 27.90 g/mol
Molar mass, SiO2 and Si(OH)4: 60.1, 96.1 g/mol
Silica density: 2.20 g/cm3
Equilibrium constant (1 bar standard): 3.847e-06
Wall Si(OH)4 pressure: 3.847e-06 bar
Wall Si(OH)4 concentration: 3.085e-05 mol/m3
Gas density: 2.237 kg/m3
Kinematic viscosity: 2.459e-05 m2/s
Diffusivity at total pressure: 2.000e-05 m2/s
Reynolds number: 40674; Schmidt number: 1.229
Similarity wall shear f''(0): 0.33206
Concentration slope G(Sc): 0.35692
Coefficient 2G/Sc^(1/3): 0.6664
Large-Sc limit of G/Sc^(1/3): 0.3387
Largest cube-root error at tested Sc 0.6-3: 1.27 %
Mean transfer speed: 0.0576 m/s
Mean molar loss, similarity: 1.776e-06 mol/(m2 s)
Mean molar loss, marching: 1.781e-06 mol/(m2 s)
Silica loss: 0.0384 mg/(cm2 h)
Silica recession: 0.175 um/h
Flow layer thickness at plate end: 1.24 mm
Gibbs steam exponent: 1.99999
Marched speed exponent, 5 to 80 m/s: 0.5000
Marched pressure exponent, 2.5 to 40 bar: -0.5000
Marched length exponent, 5 to 20 cm: -0.5000
Combined change: steam 2.3 bar, total 20 bar, speed 35 m/s
Combined loss ratio, marching and law: 4.948, 4.948
Random-walk D ratio for fourfold density: 3.952
Random-walk viscosity ratio, same change: 1.000
Turbulent/laminar loss, extrapolated to low Re: 1.34
Length to Re = 500000: 61.5 cm
Wall reaction probability for 10 % loss cut: 3.61e-03
Loss factor from K for wall 50 K hotter: 1.153
Loss factor for enthalpy 3 kJ/mol lower: 1.272
Upper estimate of wall steam depletion: 7.69e-06 (fraction)
Steam/dry-gas diffusivity ratio, estimate: 1.212
Steam exponent with changing composition: 2.005
Assumed SiO(OH)2 share: 5.0 %
Steam exponent with that share: 1.950
Slow tube: 1 bar, 0.04 m/s, 1.0 cm
Slow-tube Reynolds number: 1.63
PASS
```
